\section*{Schottky barriers: from work functions to the sum rule}

I count energies as electron energies, positive upward, and write $q>0$ for the elementary charge. The metal has work function $W_M$. The semiconductor has electron affinity $\chi$, band gap $E_g$, permittivity $\varepsilon$ and, with flat bands, work function $W_S$. The coordinate $x$ runs from the semiconductor surface at $x=0$ into a crystal that is neutral far inside. I describe the band bending by
\begin{equation}
qV(x)=E_C(x)-E_C(\infty),\qquad V_s=V(0),
\label{bend}
\end{equation}
so that $V>0$ means upward bending for both doping types, and the electrostatic potential relative to the bulk is $-V$. The two barriers are
\begin{equation}
q\phi_{Bn}=E_C(0)-E_F,\qquad q\phi_{Bp}=E_F-E_V(0).
\label{defs}
\end{equation}
They carry signs: a negative barrier means that $E_F$ lies inside the band concerned.

My premises are thermal equilibrium without applied voltage, one-dimensional geometry, uniform and fully ionised dopants, a nondegenerate bulk, and values of $\chi$ and $E_g$ that hold up to the surface. Image-force lowering is left out.

For numbers I use a silicon model at 300 K with the compiled gap $E_g=$ 1.12 eV (Wing 2021) and relative permittivity 11.7 (Ioffe Institute). The affinity $\chi=$ 4.05 eV and the effective densities of states $N_c=$ 3 × 10¹⁹ cm$^{-3}$ and $N_v=$ 2 × 10¹⁹ cm$^{-3}$ are assumed. Results that use these three belong to the model.

\subsection*{Problem 1. Where is the Fermi level before contact?}

Find $W_S$ for donor density $N_d$ and for acceptor density $N_a$. Evaluate both, with the given donor density $N_d=$ 10¹⁶ cm$^{-3}$ and the assumed acceptor density $N_a=$ 10¹⁶ cm$^{-3}$.

\paragraph{Solution.} Let $z=(E_C-E_F)/kT$ in the neutral bulk. Boltzmann statistics turn neutrality of the n-type crystal into
\begin{equation}
N_c e^{-z}-N_v e^{z-E_g/kT}=N_d .
\label{neutral}
\end{equation}
I drop the hole term. Then $n_b=N_d$ and $z=\ln(N_c/N_d)$. The dropped term is the bulk hole density
\begin{equation}
p_b=\frac{N_cN_v}{N_d}\,e^{-E_g/kT},
\label{pb}
\end{equation}
and here $p_b/N_d=$ 9.2 × 10⁻¹³. The work function is the distance from $E_F$ to the vacuum level, which is $\chi$ plus the distance from $E_F$ to $E_C$:
\begin{equation}
W_S^{(n)}=\chi+kT\ln\frac{N_c}{N_d}.
\label{wsn}
\end{equation}
For the p-type crystal I measure from the valence band, where $E_F-E_V=kT\ln(N_v/N_a)$, and obtain
\begin{equation}
W_S^{(p)}=\chi+E_g-kT\ln\frac{N_v}{N_a}.
\label{wsp}
\end{equation}
The model gives $W_S^{(n)}=$ 4.257 eV and $W_S^{(p)}=$ 4.974 eV. The work function of a semiconductor depends on its doping, while $\chi$ in this model does not.

\subsection*{Problem 2. How is the work-function difference shared?}

I place the metal opposite the semiconductor across a vacuum gap of width $\delta$ and join their far ends by a wire. Relate the band bending $V_s$ to the voltage across the gap.

\paragraph{Solution.} The wire lets electrons pass until both bodies share one Fermi level, which I set to zero. The vacuum level just outside the metal is then at $W_M$.

On the other side I start in the bulk, where $E_C(\infty)=W_S-\chi$. The bending raises the band edge at the surface to $W_S-\chi+qV_s$. Adding $\chi$ gives the vacuum level just outside the semiconductor, $W_S+qV_s$.

I call the difference between the two vacuum levels $qV_g$, positive when the metal side is higher. Then
\begin{equation}
W_M-W_S=q\,(V_s+V_g).
\label{share}
\end{equation}
The work-function difference fixes the sum of two voltages. Electrostatics has to divide it.

The gap voltage follows from the charge. If the semiconductor carries charge $Q$ per area, the metal carries $-Q$, and the gap field has magnitude $|Q|/\varepsilon_0$. For $Q>0$ the metal is negative, so electron energy is higher there, and
\begin{equation}
V_g=\frac{Q\,\delta}{\varepsilon_0}.
\label{vg}
\end{equation}

\subsection*{Problem 3. Closing the gap over a layer of bare donors}

Let $V_0=(W_M-W_S)/q>0$ on n-type material, and let the space charge consist of bare donors in $0<x<w$. Find $V_s$ as a function of $\delta$ and take $\delta\to0$.

\paragraph{Solution.} The electrostatic potential is $-V$, so Poisson's equation reads $V''=qN_d/\varepsilon$. With $V=V'=0$ at $x=w$ it gives
\begin{equation}
V(x)=\frac{qN_d}{2\varepsilon}(w-x)^2,\qquad V_s=\frac{qN_dw^2}{2\varepsilon},\qquad Q=qN_dw .
\label{dep}
\end{equation}
I define $a=\delta\varepsilon/\varepsilon_0$ and $w_0=\sqrt{2\varepsilon V_0/(qN_d)}$. Equations \eqref{share} and \eqref{vg} then combine to
\begin{equation}
w^2+2aw=w_0^2,\qquad w=\sqrt{a^2+w_0^2}-a .
\label{quad}
\end{equation}
I keep the positive root because $w$ is a width. The semiconductor's share of the voltage is
\begin{equation}
\frac{V_s}{V_0}=\left(\frac{\sqrt{a^2+w_0^2}-a}{w_0}\right)^{2}\longrightarrow 1\qquad(\delta\to0).
\label{fraction}
\end{equation}

For a feeling of the lengths I assume $V_0=$ 0.5 V. Then $w_0=$ 254 nm, and three assumed gaps give:

\begin{center}
\begin{tabular}{cc}
$\delta$ (nm) & $V_s/V_0$\\ \hline
10 & 0.410\\
1 & 0.912\\
0.1 & 0.991
\end{tabular}
\end{center}

As the gap closes, the voltage moves into the semiconductor. At this $V_0$ the surface hole density that follows from Boltzmann statistics is 2.3 × 10⁻⁴ times $N_d$, so leaving holes out of the charge is consistent here.

\subsection*{Problem 4. Does the limit need the donor layer?}

Drop the assumption of bare donors. Admit electrons and holes, either sign of $V_0$ and either doping type. Show that $V_s\to V_0$ still follows.

\paragraph{Solution.} In equilibrium the local charge density is a function $\rho(V)$ of the local bending. Upward bending removes electrons and adds holes, so $\rho$ increases with $V$, and neutrality of the bulk means $\rho(0)=0$. Multiplying $V''=\rho(V)/\varepsilon$ by $V'$ and integrating from the bulk to the surface gives
\begin{equation}
\tfrac12\,V'(0)^2=\frac1\varepsilon\int_0^{V_s}\rho(V)\,dV .
\label{first}
\end{equation}
The charge per area is $Q=\int_0^\infty\rho\,dx=-\varepsilon V'(0)$, hence
\begin{equation}
|Q(V_s)|=\sqrt{2\varepsilon\int_0^{V_s}\rho(V)\,dV},
\label{charge}
\end{equation}
with the sign of $V_s$. This is finite for finite $V_s$, and its magnitude grows with $|V_s|$.

By \eqref{vg}, $V_g$ has the same sign as $V_s$. Since they add up to $V_0$, the bending $V_s$ lies between $0$ and $V_0$. Therefore
\begin{equation}
|V_g|=\frac{\delta\,|Q(V_s)|}{\varepsilon_0}\le\frac{\delta\,|Q(V_0)|}{\varepsilon_0}\longrightarrow0\qquad(\delta\to0).
\label{bound}
\end{equation}
I now state what ``no interface dipole'' means: contact leaves each surface's own dipole as it was, and no further voltage step remains when the gap has closed. Under that premise the bending in the finished contact is the built-in potential
\begin{equation}
\boxed{\,qV_{bi}=W_M-W_S\,}
\label{vbi}
\end{equation}

For later use I evaluate \eqref{charge} for n-type material with Boltzmann statistics. With $v=qV/kT$ the densities are $n=n_be^{-v}$ and $p=p_be^{v}$, and neutrality gives $N_d=n_b-p_b$. So
\begin{equation}
\rho=q\left[n_b(1-e^{-v})+p_b(e^{v}-1)\right],
\label{rho}
\end{equation}
and, with $v_s=qV_s/kT$,
\begin{equation}
Q^2=2\varepsilon kT\left[n_b(v_s-1+e^{-v_s})+p_b(e^{v_s}-1-v_s)\right].
\label{q2}
\end{equation}

\subsection*{Problem 5. The two barriers and their sum}

Express $\phi_{Bn}$ and $\phi_{Bp}$ through $W_M$, $\chi$ and $E_g$.

\paragraph{Solution.} The conduction-band edge lies $W_S-\chi$ above $E_F$ in the bulk and is raised by $qV_{bi}$ at the interface. Using \eqref{vbi},
\begin{equation}
\boxed{\,q\phi_{Bn}=(W_S-\chi)+(W_M-W_S)=W_M-\chi\,}
\label{sm}
\end{equation}
This is the Schottky--Mott rule. The semiconductor work function has cancelled, and the doping has gone with it. The valence-band edge lies $E_g$ below the conduction-band edge, so
\begin{equation}
\boxed{\,q\phi_{Bp}=E_g-q\phi_{Bn}=E_g+\chi-W_M\,}
\label{smp}
\end{equation}
Adding the two gives the sum rule
\begin{equation}
\boxed{\,q(\phi_{Bn}+\phi_{Bp})=E_g\,}
\label{sum}
\end{equation}

The metal has dropped out of the sum. A larger $W_M$ raises one barrier and lowers the other by the same amount. The barriers are equal when $W_M=\chi+E_g/2$, which is 4.61 eV in the model.

The built-in potential behaves differently from the barrier. If I raise $N_d$ tenfold, \eqref{wsn} lowers $W_S$ by $kT\ln10=$ 59.5 meV, and $qV_{bi}$ grows by that amount while $q\phi_{Bn}$ stays fixed.

\subsection*{Problem 6. Depletion or accumulation?}

Decide from the sign of $V_{bi}$ what happens to the majority carriers at the interface.

\paragraph{Solution.} With Boltzmann statistics the interface densities are
\begin{equation}
n_s=n_b\,e^{-qV_{bi}/kT},\qquad p_s=p_b\,e^{qV_{bi}/kT}.
\label{surf}
\end{equation}
Upward bending therefore removes electrons and gathers holes. Reading off the majority carrier of each type gives:

\begin{center}
\begin{tabular}{lcc}
 & n-type & p-type\\ \hline
$W_M>W_S$, $V_{bi}>0$ & depletion & accumulation\\
$W_M=W_S$, $V_{bi}=0$ & flat bands & flat bands\\
$W_M<W_S$, $V_{bi}<0$ & accumulation & depletion
\end{tabular}
\end{center}

Here $W_S$ is the work function of the doped crystal in question, so the comparison uses \eqref{wsn} for one column and \eqref{wsp} for the other.

Depletion of the majority does not exclude a large minority density. On n-type material $p_s$ exceeds $n_b$ as soon as
\begin{equation}
qV_{bi}>kT\ln\frac{n_b}{p_b}.
\label{inv}
\end{equation}
I call this inversion. The threshold is 0.717 eV for the model at the given donor density.

\subsection*{Problem 7. Which of the rules survives a dipole?}

Add a sheet of charge $-q\sigma$ per area on the metal side and $+q\sigma$ on the semiconductor side, a distance $d$ apart in vacuum permittivity. Let $d\to0$ at fixed $\sigma d$. Find the barriers.

\paragraph{Solution.} The field between the sheets has magnitude $q\sigma/\varepsilon_0$. It makes the electron energy on the metal side higher by
\begin{equation}
\Delta=\frac{q^2\sigma d}{\varepsilon_0}.
\label{delta}
\end{equation}
The space charge adds no step of its own across the sheets, because its finite field acts over a vanishing distance. The step $\Delta$ takes the place of $qV_g$ in \eqref{share}, so $qV_{bi}=W_M-W_S-\Delta$ and
\begin{equation}
q\phi_{Bn}=W_M-\chi-\Delta,\qquad q\phi_{Bp}=E_g+\chi-W_M+\Delta .
\label{dip}
\end{equation}
The Schottky--Mott rule is shifted, but the sum is still $E_g$. If the n-type and p-type samples have different steps $\Delta_n$ and $\Delta_p$, the sum becomes
\begin{equation}
q(\phi_{Bn}+\phi_{Bp})=E_g-\Delta_n+\Delta_p .
\label{unequal}
\end{equation}
A measured sum equal to $E_g$ thus tells me, within these premises, that the two steps are equal. It does not tell me that they vanish.

For scale, I assume a product $\sigma d$ made of $\sigma=$ 5 × 10¹² cm$^{-2}$ and $d=$ 0.3 nm. It gives $\Delta=$ 0.271 eV.

\subsection*{Problem 8. Gold on n-type silicon}

A gold film with given work function $W_M=$ 5.1 eV touches the silicon model with $N_d=$ 10¹⁶ cm$^{-3}$, without an interface dipole. Find (a) the barriers, (b) the built-in potential and the state of the interface, (c) the interface charge, (d) the behaviour on p-type material, and (e) the change for a gold (111) face.

\paragraph{Solution.} (a) Equations \eqref{sm} and \eqref{smp} give
\begin{equation}
q\phi_{Bn}=1.05\ \text{eV},\qquad q\phi_{Bp}=0.070\ \text{eV}.
\end{equation}
Their sum is 1.12 eV, the gap I started from.

As a check on the limit, I solve \eqref{share} with the full charge \eqref{q2} at finite gaps. For $\delta=$ 1 nm the distance $E_C(0)-E_F$ is 0.9842 eV, and for $\delta=$ 0.1 nm it is 1.039 eV. The values rise towards $q\phi_{Bn}$ as the gap closes.

(b) With $W_S^{(n)}$ from Problem 1,
\begin{equation}
V_{bi}=\frac{W_M-W_S^{(n)}}{q}=0.843\ \text{V}.
\end{equation}
The sign is positive, so the n-type silicon is depleted of electrons. The value also exceeds the threshold in \eqref{inv}, so the interface is inverted. Equations \eqref{pb}, \eqref{surf} and \eqref{smp} combine to
\begin{equation}
p_s=N_v\,e^{-q\phi_{Bp}/kT},
\label{ps}
\end{equation}
which is 133 times $N_d$. Fermi--Dirac statistics for a parabolic band, with the same barrier, lower this density by 2.3 percent.

(c) I insert $v_s=qV_{bi}/kT$ into \eqref{q2}. The hole term supplies 81 percent of the bracket. The interface field in the silicon, $|Q|/\varepsilon$, is 0.0115 V/nm, which is 2.28 times the value without the hole term. The bare-donor relation of Problem 3 therefore does not describe this contact's charge. The barriers and $V_{bi}$ stand, because Problem 4 did not use that relation.

(d) On p-type silicon with the assumed $N_a$ of Problem 1, $W_M-W_S^{(p)}=$ 0.126 eV. This is positive too, but now the majority carriers are holes, and they accumulate. The interface hole density is again \eqref{ps}, since it depends on $\phi_{Bp}$ and not on the doping.

(e) For the (111) face I take the compiled work function 5.33 eV (Patra 2017). The rules give $q\phi_{Bn}=$ 1.28 eV and $q\phi_{Bp}=$ −0.160 eV. The hole barrier is negative: $E_F$ lies below the valence-band edge at the interface. Equation \eqref{ps} does not apply there, because Boltzmann statistics require $E_F$ to lie above that edge by several $kT$. The signed sum is still 1.12 eV. The change of work function has moved the two barriers by equal and opposite amounts, as the sum rule demands.